# Quantum Dipole Fluctuations in the Classical Permittivity Formula

## Problem

The static permittivity of a gate dielectric can be computed from the thermal fluctuations of its dipole moment. For classical nuclei the lattice susceptibility is

\[
\chi=\frac{\langle M^2\rangle}{\varepsilon_0 V kT},
\tag{1}
\]

where \(M\) is the lattice dipole of a volume \(V\) along one axis and \(\langle M\rangle=0\). Suppose that the nuclear configurations are instead sampled from the quantum thermal distribution, and that their mean squared dipole is put into (1) unchanged.

Take a crystal of \(N\) cells, each of volume \(\Omega\), with one harmonic transverse optical mode of angular frequency \(\omega\), mode charge \(Ze\) and reduced mass \(\mu\).

(a) Derive (1) for classical nuclei, and find the true static susceptibility of the quantum mode.

(b) Find the factor \(R\) by which the mixed procedure misses the true susceptibility. Evaluate it for 400 cm\(^{-1}\) at 300 K, and discuss hot and cold modes.

(c) Derive the fluctuation formula that is correct for quantum nuclei, and show from it where the error arises.

(d) Work out the consequence for a 5 nm film with \(Z=5\), \(\mu=25\) u, \(\Omega=50\) Å\(^3\) and electronic permittivity \(\varepsilon_\infty=3\). Estimate how temperature, several modes, damping, anharmonicity and a gate field change the answer.

## Solution

### The mode and its electrical boundary condition

Let \(u_i\) be the relative displacement of the two sublattices in cell \(i\). The charge \(Ze\) is the change of the cell dipole per unit displacement at zero macroscopic field, so that \(M=Ze\sum_i u_i\). With the normalized uniform coordinate \(Q=N^{-1/2}\sum_i u_i\),

\[
M=Ze\sqrt N\,Q,\qquad V=N\Omega .
\]

Cells may be coupled by springs \(K_{ij}\). Translation symmetry makes \(\sum_i K_{ij}\) the same for every \(j\); call this sum \(\mu\omega^2\). Adding the equations of motion \(\mu\ddot u_i=-\sum_jK_{ij}u_j\) over \(i\) gives \(\ddot Q=-\omega^2Q\). The uniform coordinate is therefore an independent oscillator, and in a macroscopic field \(E\) its energy is

\[
H=H_0-ME,\qquad H_0=\frac{P^2}{2\mu}+\frac{\mu\omega^2Q^2}{2}.
\tag{2}
\]

The fluctuations are taken at \(E=0\). In a simulation this corresponds to a periodic cell with no depolarizing field, as if it were surrounded by a conductor. Under this condition \(\omega\) is the transverse frequency. If a depolarizing field were allowed to follow the fluctuations, it would add a restoring force, and (1) would not apply in this form.

For an isotropic medium, \(\langle M^2\rangle\) along one axis is one third of the mean square of the dipole vector. The electronic response is added separately: \(\varepsilon=\varepsilon_\infty+\chi\).

### (a) Classical formula and true susceptibility

Let \(\beta=1/kT\). For classical nuclei,

\[
\langle M\rangle_E=\frac{\int M\,e^{-\beta(H_0-ME)}\,dQ\,dP}{\int e^{-\beta(H_0-ME)}\,dQ\,dP}.
\]

Differentiating the numerator brings down a factor \(\beta M\), and so does differentiating the denominator. The quotient rule gives

\[
\frac{d\langle M\rangle_E}{dE}=\beta\left(\langle M^2\rangle-\langle M\rangle^2\right).
\]

At \(E=0\) the second term vanishes. Since \(\chi\) is the polarization \(\langle M\rangle/V\) divided by \(\varepsilon_0E\), this is (1). The form of the potential entered only through \(\langle M\rangle=0\), so for classical nuclei the formula also holds for an anharmonic mode with no mean dipole. If there is a mean dipole, as with a cubic term of the same sign in all cells, \(\langle M^2\rangle\) must be replaced by the variance \(\langle M^2\rangle-\langle M\rangle^2\); otherwise the error grows with \(N\).

For the quantum mode, complete the square in (2):

\[
\frac{\mu\omega^2Q^2}{2}-Ze\sqrt N\,EQ
=\frac{\mu\omega^2}{2}(Q-Q_0)^2-\frac{\mu\omega^2Q_0^2}{2},
\qquad
Q_0=\frac{Ze\sqrt N\,E}{\mu\omega^2}.
\]

The field moves the centre of the oscillator to \(Q_0\) and lowers all levels by the same amount. The level populations do not change, and \(\langle Q\rangle=Q_0\) at any temperature. Hence

\[
\chi=\frac{Ze\sqrt N\,Q_0}{\varepsilon_0N\Omega E}
=\frac{Z^2e^2}{\varepsilon_0\Omega\mu\omega^2}.
\tag{3}
\]

Neither \(\hbar\) nor \(T\) appears. A classical oscillator gives the same result: equipartition, \(\mu\omega^2\langle Q^2\rangle=kT\), turns (1) into (3). For a harmonic mode, classical dipoles in the classical formula thus give the correct quantum answer.

### (b) The error factor

Now compute the quantum variance. In terms of ladder operators,

\[
Q=\sqrt{\frac{\hbar}{2\mu\omega}}\,(a+a^\dagger),
\qquad
\langle n|Q^2|n\rangle=\frac{\hbar}{2\mu\omega}(2n+1),
\]

because only \(aa^\dagger\) and \(a^\dagger a\) have diagonal elements, \(n+1\) and \(n\). Define

\[
y=\frac{\hbar\omega}{2kT},\qquad x=e^{-2y}.
\]

Level \(n\) has a population proportional to \(x^n\), so the mean occupation is

\[
\bar n=\frac{\sum_n nx^n}{\sum_n x^n}=\frac{x}{1-x}=\frac{1}{e^{2y}-1}.
\]

Therefore

\[
2\bar n+1=\frac{e^{2y}+1}{e^{2y}-1}=\coth y,
\qquad
\langle Q^2\rangle=\frac{\hbar}{2\mu\omega}\coth y .
\tag{4}
\]

Put \(\langle M^2\rangle=Z^2e^2N\langle Q^2\rangle\) into (1) and divide by (3). The charge, the volume and \(N\) cancel:

\[
R=\frac{\chi_{\rm mixed}}{\chi}
=\frac{\mu\omega^2\langle Q^2\rangle}{kT}
=\frac{\hbar\omega}{2kT}\coth y
=y\coth y .
\tag{5}
\]

A phonon of 400 cm\(^{-1}\) has an energy of 49.59 meV, and \(kT=25.85\) meV at 300 K. Thus

\[
y=\frac{49.59}{2\times25.85}=0.9592,\qquad
\coth y=1.3442,\qquad
R=0.9592\times1.3442=1.289 .
\]

The mixed procedure overestimates the lattice susceptibility by 28.9 percent of its true value, or about 29 percent.

The error is positive at every finite temperature. The function \(y-\tanh y\) vanishes at \(y=0\) and has the derivative \(\tanh^2y\), which is positive for \(y>0\); hence \(y>\tanh y\) and \(R>1\).

For a hot mode, \(y\ll1\), expand both hyperbolic functions:

\[
y\coth y=\frac{1+y^2/2+\dots}{1+y^2/6+\dots}
=1+\frac{y^2}{3}+O(y^4).
\]

The leading correction gives 1.307 at 300 K, already close to the full value. At 1000 K the full factor is 1.027, and the overestimate has fallen to 5 percent at 739 K. Room temperature is thus not high for this mode.

For a cold mode, \(\coth y\to1\) and \(R\to y\). The variance has settled at its zero-point value, but (1) still divides it by \(kT\), so the mixed susceptibility diverges as \(1/T\). At 77 K the factor is already 3.74. The true susceptibility (3) does not change on cooling if \(\omega\), \(\Omega\) and \(Z\) are held fixed.

### (c) The correct quantum formula

The classical derivation fails for quantum nuclei because \(M\) and \(H_0\) do not commute, so differentiating the exponential does not simply bring down \(\beta M\). To find what replaces it, let \(U(s)=e^{-sH}\) with \(H=H_0-ME\), and let \(W(s)=\partial U/\partial E\). Differentiating \(\partial_sU=-HU\) with respect to \(E\) gives

\[
\partial_sW=-HW+MU,\qquad W(0)=0,
\]

whose solution is

\[
W(s)=\int_0^s e^{-(s-\tau)H}M e^{-\tau H}\,d\tau .
\]

This can be confirmed by differentiation: the upper limit contributes \(Me^{-sH}\), and the exponential on the left contributes \(-HW\).

The mean dipole is \(\mathrm{Tr}[U(\beta)M]/\mathrm{Tr}\,U(\beta)\). At \(E=0\) the derivative of the denominator is multiplied by \(\langle M\rangle=0\), which leaves

\[
\chi=\frac{1}{\varepsilon_0V}\int_0^\beta C(\tau)\,d\tau,
\qquad
C(\tau)=\frac{\mathrm{Tr}\left[e^{-(\beta-\tau)H_0}Me^{-\tau H_0}M\right]}{\mathrm{Tr}\,e^{-\beta H_0}} .
\tag{6}
\]

Here \(\tau\) is an inverse energy, usually called imaginary time. If \(M\) commuted with \(H_0\), \(C\) would be constant and (6) would reduce to (1). Inserting the equal-time variance into (1) amounts to replacing the integral by \(\beta C(0)\).

For the oscillator, \(e^{\tau H_0}Qe^{-\tau H_0}\) multiplies \(a\) by \(e^{-\tau\hbar\omega}\) and \(a^\dagger\) by \(e^{\tau\hbar\omega}\). With \(\langle aa^\dagger\rangle=\bar n+1=e^{y}/(2\sinh y)\) and \(\langle a^\dagger a\rangle=\bar n=e^{-y}/(2\sinh y)\),

\[
\begin{aligned}
C(\tau)&=\frac{Z^2e^2N\hbar}{2\mu\omega}
\left[(\bar n+1)e^{-\tau\hbar\omega}+\bar n e^{\tau\hbar\omega}\right]\\
&=\frac{Z^2e^2N\hbar}{2\mu\omega}\,
\frac{\cosh(y-\tau\hbar\omega)}{\sinh y}.
\end{aligned}
\tag{7}
\]

Since \(\beta\hbar\omega=2y\), the argument of the cosh runs from \(y\) to \(-y\). The correlation is largest at the two ends and smallest halfway, where it has dropped to \(1/\cosh y=0.668\) of its equal-time value in our case. The integral is

\[
\int_0^\beta\cosh(y-\tau\hbar\omega)\,d\tau
=\frac{\sinh y-\sinh(-y)}{\hbar\omega}
=\frac{2\sinh y}{\hbar\omega}.
\]

Inserted in (6), it gives \(\chi=Z^2e^2/(\varepsilon_0\Omega\mu\omega^2)\), which is (3). The 29 percent is thus the excess of the peak of \(C\) over its average.

The sign of the error does not depend on harmonicity. In the eigenstates of any \(H_0\),

\[
C(\tau)=\frac{\sum_{ab}|M_{ab}|^2e^{-(\beta-\tau)E_a-\tau E_b}}{\sum_a e^{-\beta E_a}} .
\]

This is a sum of exponentials in \(\tau\) with non-negative weights, hence convex, and exchanging \(a\) and \(b\) shows that \(C(\tau)=C(\beta-\tau)\). A convex function with equal end values lies nowhere above them. The mixed procedure therefore cannot underestimate the static susceptibility of a system in equilibrium with \(\langle M\rangle=0\).

There are two remedies. For harmonic modes and a dipole linear in the displacements, each contribution can be divided by its own \(R\). Terms of second order in the dipole carry other factors: a product \(Q_1Q_2\) of modes at 300 and 500 cm\(^{-1}\) is overestimated by a factor of 1.66 at 300 K. In a path-integral simulation, (6) can be evaluated directly: averaging the dipole over imaginary time before squaring it gives \(\beta^{-1}\int_0^\beta C\,d\tau\) in place of \(C(0)\), and (1) then becomes correct in the limit of many time slices.

### (d) The film

**Susceptibility and oxide thickness.** Equation (3) gives \(\chi=6.15\). The same number follows from the displacement. A field of 5 MV/cm, or \(5\times10^8\) V/m, shifts the sublattices by 1.700 pm in each cell, so

\[
\chi=\frac{Zeu}{\varepsilon_0\Omega E}
=\frac{5\,(1.602\times10^{-19})(1.700\times10^{-12})}
{(8.854\times10^{-12})(5.0\times10^{-29})(5\times10^{8})}=6.15 ,
\]

with all quantities in SI units. The root mean square of \(Q\) is 4.760 pm for the quantum mode and 4.192 pm for a classical one. The squared ratio of these lengths is again 1.289.

The mixed procedure gives \(1.289\times6.151=7.93\). The permittivity rises from \(3+6.15=9.15\) to \(3+7.93=10.93\), an error of 19.5 percent of the true total. It is smaller than 29 percent because \(\varepsilon_\infty\) is not affected.

The equivalent oxide thickness (EOT) is the thickness of SiO\(_2\), with permittivity 3.9, that has the same capacitance per area:

\[
\frac{5.0\times3.9}{9.151}=2.13\ \text{nm},
\qquad
\frac{5.0\times3.9}{10.931}=1.78\ \text{nm}.
\]

The film would appear 0.35 nm thinner electrically than it is in this model. An interfacial oxide in series, with its permittivity taken as known, would add the same thickness to both values and leave their difference unchanged. If its permittivity were computed by the same mixed procedure, it would be overestimated as well, and the difference would grow.

**Temperature of use.** At 400 K the factor is 1.167. With fixed mode parameters, the mixed procedure would therefore report a lattice susceptibility falling from 7.93 at 300 K to \(1.167\times6.151=7.18\) at 400 K. This temperature dependence is spurious.

**Several modes.** With a dipole linear in the displacements, independent normal modes have uncorrelated dipoles, so their variances add, as do their static susceptibilities \(\chi_s\). The overall factor is

\[
R_{\rm tot}=\frac{\sum_s\chi_sR_s}{\sum_s\chi_s}.
\tag{8}
\]

Modes at 300 and 500 cm\(^{-1}\) have factors of 1.167 and 1.439 at 300 K. With equal shares of the susceptibility they give 1.303, close to the single-mode value.

The modes that count are the uniform ones. As an illustration, take a ring of six cells whose modes have squared wavenumbers \(400^2+200^2(2-2\cos\theta)\) cm\(^{-2}\), where \(\theta\) is the phase step between neighbours. The displacement variance of a single cell is the average over all six modes, five of which are stiffer than the uniform one. For quantum nuclei at 300 K it is 0.767 of the uniform-mode variance; for classical nuclei it is 0.707. Using the single-cell variance as the dipole fluctuation per cell would thus introduce a second error, because it omits the correlations between cells. In this ring it has the opposite sign and nearly cancels the first, \(0.767\times1.289=0.989\), but only by accident: the cancellation fails at other temperatures, and for a branch that softens away from the uniform mode both errors point the same way.

**Damping.** Let a harmonic bath turn the equation of motion into \(\ddot Q+\gamma\dot Q+\omega^2Q=F/\mu\), where \(F\) is the applied force. Here \(\omega\) is understood to include the static shift that the coupling to the bath produces, so that the static response remains \(1/\mu\omega^2\). Mode and bath together form a large set of undamped normal modes, so (8) still applies, with a continuous distribution of weights.

To find the weights, note that a normal mode of frequency \(\nu_s\) contributes \(c_s^2/(\nu_s^2-\nu^2)\) to the response at frequency \(\nu\). Its absorptive part for \(\nu>0\) is \((\pi c_s^2/2\nu_s)\,\delta(\nu-\nu_s)\), and its static part is \(c_s^2/\nu_s^2\). The static weight per unit frequency is therefore \(2/(\pi\nu)\) times the absorptive part. For the damped mode, divided by the total static response, this is

\[
g(\nu)=\frac{2}{\pi}\,\frac{\gamma\omega^2}{(\omega^2-\nu^2)^2+\gamma^2\nu^2},
\qquad
R_\gamma=\int_0^\infty g(\nu)\,\frac{\hbar\nu}{2kT}\coth\frac{\hbar\nu}{2kT}\,d\nu .
\]

For \(\gamma\) equivalent to 100 cm\(^{-1}\), the integral gives \(R_\gamma=1.276\), slightly below the undamped 1.289. This value assumes a bath that carries no dipole and a friction independent of frequency; a bath whose spectrum ends at 1000 cm\(^{-1}\), roughly where the phonons of an oxide end, gives about 1.284.

**Anharmonicity.** Treat the cells as independent and add the energy \(\lambda\hbar\omega(u/\ell)^4\) to each, with \(\ell=\sqrt{\hbar/\mu\omega}\) and \(\lambda=0.01\). Numerical diagonalization shows that this raises the first transition by 11.4 cm\(^{-1}\) and lowers the true susceptibility to 0.931 of its harmonic value. Relative to this new true value, the mixed procedure is too high by a factor of 1.310. Classical nuclei in the classical formula are no longer exact, but they are too high by just 1.6 percent. For this mode, a consistently classical calculation is far better than the mixture.

**Gate field.** In the same quartic model, a field of 5 MV/cm changes the ratio of displacement to field by −0.24 percent relative to its weak-field value. The slope \(dP/dE\), which sets the small-signal capacitance, changes about three times as much, by −0.7 percent. In this symmetric model, which has no cubic term, both changes are small beside the error studied here. A cubic term of the same sign in all cells changes the slope at first order in the field: adding \(0.05\,\hbar\omega(u/\ell)^3\) shifts it by 6 to 7 percent at this field, up or down according to the field direction.

**Comparison with a real film.** The parameters are round values chosen to resemble amorphous alumina, whose static permittivity is roughly 8 to 9; the model's 9.15 lies slightly above that range. The mass is close to the reduced mass of the two sublattices of Al\(_2\)O\(_3\), 25.4 u, but the spectrum is not reproduced: the model's longitudinal frequency, \(400\sqrt{9.15/3}\approx700\) cm\(^{-1}\), lies well below the roughly 900 cm\(^{-1}\) of alumina, and the model mode is softer than the strength-weighted average of the modes of crystalline alumina, about 435 to 505 cm\(^{-1}\) depending on direction, although that crystal also has transverse modes near 385 and 400 cm\(^{-1}\). A field of 5 MV/cm is high for such a film. Such a film is not a crystal, and it has no single sharp mode: its infrared absorption is spread over broad bands. The two-mode estimate moves the factor by about 0.01, but a film with most of its lattice response near 500 cm\(^{-1}\) would approach 1.44, and one dominated by modes near 300 cm\(^{-1}\) would approach 1.17. These two values do not bound real oxides. Crystalline alumina has nearly all of its infrared strength above 400 cm\(^{-1}\) for fields perpendicular to its \(c\) axis, while along \(c\) the mode near 400 cm\(^{-1}\) carries about 80 percent, and its mode frequencies and strengths put into (8) give about 1.35 to 1.45, depending on direction. The figure of 29 percent therefore belongs to a 400 cm\(^{-1}\) mode at 300 K. For a given material, the factor should be estimated from (8) with its own mode frequencies and strengths. This estimate is harmonic: for the quartic cell above, the frequency of the first transition gives 1.305, against the exact 1.310.

## Computed values

```
Mode wavenumber: 400 cm^-1
Temperature: 300 K
Mode charge Z: 5.0 e
Reduced mass: 25.0 u
Cell volume: 50.0 A^3
Electronic permittivity: 3.0
Film thickness: 5.0 nm
SiO2 permittivity used for EOT: 3.9
Phonon energy: 49.59 meV
Thermal energy kT: 25.85 meV
y = hbar*omega/(2kT): 0.9592
coth(y): 1.3442
Error factor R: 1.2894
Overestimate of susceptibility: 28.9 percent
Leading estimate 1+y^2/3: 1.3067
Correlation at mid imaginary time / equal time: 0.6683
Quantum rms displacement: 4.760 pm
Classical rms displacement: 4.192 pm
True lattice susceptibility: 6.151
Overestimated lattice susceptibility: 7.931
True static permittivity: 9.151
Overestimated static permittivity: 10.931
Permittivity error: 19.5 percent
True EOT: 2.131 nm
EOT from overestimated permittivity: 1.784 nm
R at 77 K: 3.7413
R at 400 K: 1.1668
R at 1000 K: 1.0274
Temperature where overestimate is 5 percent: 739 K
Ring: single-cell / uniform-mode variance: 0.7670
R of 300 cm^-1 mode at 300 K: 1.1668
R of 500 cm^-1 mode at 300 K: 1.4388
R of the two modes with equal shares: 1.3028
Damping rate: 100 cm^-1
R with damping: 1.2755
Quartic strength lam: 0.010 hbar*omega
Quartic shift of first transition: 11.4 cm^-1
Quartic: true susceptibility / harmonic: 0.9308
Quartic: error factor R: 1.3096
Quartic: classical-nuclei susceptibility error: 1.61 percent
Gate field: 5.0 MV/cm
Harmonic displacement at gate field: 1.700 pm
Quartic: change of <Q>/E at gate field: -0.24 percent
```
